# Repairing noisy view factors by symmetric diagonal scaling: a program that tests the result

```python
"""Symmetric diagonal scaling of noisy exchange areas.

Result under test: for a symmetric nonnegative estimate G of the exchange
areas a_i F_ij, a positive diagonal D with row sums of D G D equal to the
areas a restores closure and reciprocity together.  It exists exactly when
some symmetric nonnegative matrix with the support of G has row sums a.  Row
normalisation of G closes the rows but generally breaks reciprocity.

Symbols: a facet areas (per unit trench length, nm), F view factors,
X exchange areas, d = exp(u) scaling factors, r row sums of D G D,
beta sticking probability.  Facet 0 of the trench is its opening.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import linprog, minimize

rng = np.random.default_rng(12345)


def trench(width, depth, n_wall, n_bottom):
    """Facet end points: opening, left wall, right wall, bottom."""
    z = np.linspace(0.0, depth, n_wall + 1)
    x = np.linspace(0.0, width, n_bottom + 1)
    start = [(0.0, 0.0)]
    end = [(width, 0.0)]
    for side in (0.0, width):
        start += [(side, v) for v in z[:-1]]
        end += [(side, v) for v in z[1:]]
    start += [(v, depth) for v in x[:-1]]
    end += [(v, depth) for v in x[1:]]
    return np.array(start), np.array(end)


def crossed_strings(start, end):
    def dist(p, q):
        return np.linalg.norm(p[:, None] - q[None], axis=2)
    X = 0.5 * np.abs(dist(start, start) + dist(end, end)
                     - dist(start, end) - dist(end, start))
    np.fill_diagonal(X, 0.0)
    X[X < 1e-9] = 0.0
    return 0.5 * (X + X.T)


def frame(p, q, centre):
    tangent = (q - p) / np.linalg.norm(q - p)
    normal = np.array([-tangent[1], tangent[0]])
    if normal @ (centre - p) < 0:
        normal = -normal
    return tangent, normal


def potential(G, a, u):
    d = np.exp(u)
    return 0.5 * d @ G @ d - a @ u


def repair(G, a, u_start=None):
    """Damped Newton minimisation of the convex potential."""
    u = np.zeros(len(a)) if u_start is None else u_start.copy()
    for iteration in range(200):
        d = np.exp(u)
        X = G * np.outer(d, d)
        r = X.sum(axis=1)
        if np.max(np.abs(r / a - 1)) < 1e-11:
            return X, d, iteration
        step = np.linalg.solve(X + np.diag(r), a - r)
        slope = (r - a) @ step
        base = potential(G, a, u)
        t = 1.0
        while (potential(G, a, u + t * step)
               > base + 1e-4 * t * slope + 1e-13 * a.sum()):
            t *= 0.5
        u = u + t * step
    raise RuntimeError("no positive scaling found")


def safe_step(G, a, d):
    return d * np.sqrt(a / (d * (G @ d)))


def residual(G, a, d):
    return np.max(np.abs(d * (G @ d) / a - 1))


def support_margin(G, a):
    """Largest t >= 0 with row sums a and all links >= t; -1 if none."""
    n = len(a)
    links = [(i, j) for i in range(n) for j in range(i, n) if G[i, j] > 0]
    M = np.zeros((n, len(links) + 1))
    for k, (i, j) in enumerate(links):
        M[i, k] = 1.0
        M[j, k] = 1.0
    M[:, -1] = M[:, :-1].sum(axis=1)
    cost = np.zeros(len(links) + 1)
    cost[-1] = -1.0
    out = linprog(cost, A_eq=M, b_eq=a, bounds=(0, None), method="highs")
    if out.status == 2:
        return -1.0
    assert out.status == 0
    return out.x[-1]


def transport(F, a, beta, n_bottom):
    """Mean bottom flux, uptake, balance defect, outgoing fluxes."""
    n = len(a) - 1
    wall = np.linalg.solve(np.eye(n) - (1 - beta) * F[1:, 1:], F[1:, 0])
    J = np.concatenate(([1.0], (1 - beta) * wall))
    back = F[0] @ J
    uptake = beta * a[1:] @ wall
    defect = uptake - a[0] * (1 - back)
    return wall[-n_bottom:].mean(), uptake, defect, J


# ---------------- three flat facets: result independent of noise --------
tri_a = np.array([3.0, 4.0, 5.0])
tri_G = np.array([[0, 1.1, 1.9], [1.1, 0, 3.2], [1.9, 3.2, 0]])
tri_X, tri_d, _ = repair(tri_G, tri_a)
tri_exact = [(tri_a.sum() - 2 * tri_a[k]) / 2 for k in (2, 1, 0)]
tri_found = [tri_X[0, 1], tri_X[0, 2], tri_X[1, 2]]
assert np.allclose(tri_found, tri_exact, atol=1e-9)
tri_row = tri_a[:, None] * tri_G / tri_G.sum(axis=1)[:, None]
assert np.max(np.abs(tri_row - tri_row.T)) > 1e-3

# existence: strict triangle inequality, equality, violation
ones3 = np.ones((3, 3)) - np.eye(3)
edge_a = np.array([1.0, 1.0, 2.0])
bad_a = np.array([1.0, 1.0, 3.0])
assert support_margin(ones3, tri_a) > 0.5
assert abs(support_margin(ones3, edge_a)) < 1e-9
assert support_margin(ones3, bad_a) < 0
edge_steps = 10000
d = np.ones(3)
for _ in range(edge_steps):
    d = safe_step(ones3, edge_a, d)
edge_link = d[0] * d[1]
assert abs(edge_link * edge_steps / 2 - 1) < 0.01
d = np.ones(3)
for _ in range(200):
    d = safe_step(ones3, bad_a, d)
bad_residual = residual(ones3, bad_a, d)
assert bad_residual > 0.1

# two facing plates (bipartite): factors not unique, product unique
plates = np.array([[0, 0.8], [0.8, 0]])
results = []
for d in (np.array([1.0, 1.0]), np.array([3.0, 0.5])):
    for _ in range(200):
        d = safe_step(plates, np.ones(2), d)
    results.append(d)
assert abs(results[0][0] - results[1][0]) > 0.1
assert abs(np.prod(results[0]) - np.prod(results[1])) < 1e-12

# Kullback-Leibler projection, by direct constrained minimisation
four_a = np.array([1.0, 1.2, 0.9, 1.1])
iu = np.triu_indices(4, 1)
g = np.array([0.30, 0.42, 0.35, 0.25, 0.50, 0.28])
four_G = np.zeros((4, 4))
four_G[iu] = g
four_G += four_G.T
incidence = np.array([[float(k in pair) for pair in zip(*iu)]
                      for k in range(4)])
kl = minimize(lambda x: np.sum(x * np.log(x / g) - x + g), g,
              jac=lambda x: np.log(x / g), method="SLSQP",
              bounds=[(1e-6, None)] * 6,
              constraints={"type": "eq",
                           "fun": lambda x: incidence @ x - four_a,
                           "jac": lambda x: incidence},
              options={"ftol": 1e-14, "maxiter": 500})
kl_gap = np.max(np.abs(kl.x - repair(four_G, four_a)[0][iu]))
assert kl_gap < 1e-5

# ---------------- trench: exact exchange areas --------------------------
width, depth, n_wall, n_bottom = 100.0, 1000.0, 20, 2
beta = 0.01
start, end = trench(width, depth, n_wall, n_bottom)
a = np.linalg.norm(end - start, axis=1)
N = len(a)
X0 = crossed_strings(start, end)
F0 = X0 / a[:, None]
assert np.max(np.abs(F0.sum(axis=1) - 1)) < 1e-10
centre = np.array([width / 2, depth / 2])

nodes, weights = np.polynomial.legendre.leggauss(48)
s, ws = (nodes + 1) / 2, weights / 2
for i, j in ((3, n_wall + 5), (0, N - 1), (0, 2), (4, N - 2)):
    pi = start[i] + s[:, None] * (end[i] - start[i])
    pj = start[j] + s[:, None] * (end[j] - start[j])
    ray = pj[None] - pi[:, None]
    ni = frame(start[i], end[i], centre)[1]
    nj = frame(start[j], end[j], centre)[1]
    kernel = (ray @ ni) * (-(ray @ nj))
    kernel /= 2 * np.linalg.norm(ray, axis=2) ** 3
    integral = a[i] * a[j] * ws @ kernel @ ws
    assert abs(integral / X0[i, j] - 1) < 1e-7

# ---------------- ray tracing -------------------------------------------
ray_density = 20.0
rays = np.rint(ray_density * a).astype(int)


def trace(i):
    tangent, normal = frame(start[i], end[i], centre)
    m = rays[i]
    origin = start[i] + rng.random(m)[:, None] * (end[i] - start[i])
    sine = rng.uniform(-1, 1, m)
    cosine = np.sqrt(1 - sine ** 2)
    way = cosine[:, None] * normal + sine[:, None] * tangent
    box = np.array([width, depth])
    with np.errstate(divide="ignore", invalid="ignore"):
        t = np.where(way > 0, (box - origin) / way, -origin / way)
    hit = origin + t.min(axis=1)[:, None] * way
    kz = np.clip((hit[:, 1] / depth * n_wall).astype(int), 0, n_wall - 1)
    kx = np.clip((hit[:, 0] / width * n_bottom).astype(int),
                 0, n_bottom - 1)
    on_wall = t[:, 0] < t[:, 1]
    wall_id = 1 + kz + n_wall * (way[:, 0] > 0)
    flat_id = np.where(way[:, 1] < 0, 0, 1 + 2 * n_wall + kx)
    return np.bincount(np.where(on_wall, wall_id, flat_id), minlength=N)


counts = np.array([trace(i) for i in range(N)])
assert np.all(counts[X0 == 0] == 0)
mean = rays[:, None] * F0
use = mean > 5
chi2 = np.mean((counts - mean)[use] ** 2 / (mean * (1 - F0))[use])
assert abs(chi2 - 1) < 0.2


def treatments(counts):
    G = (counts + counts.T) / (2 * ray_density)
    X, d, steps = repair(G, a)
    matrices = {"raw rays": counts / rays[:, None],
                "pooled": G / a[:, None],
                "row-normalised": G / G.sum(axis=1)[:, None],
                "scaled": X / a[:, None]}
    return G, X, d, steps, matrices


G, X, d_star, newton_steps, matrices = treatments(counts)
margin = support_margin(G, a)
assert margin > 0
missing = int(np.sum(np.triu((X0 > 0) & (G == 0))))
links = int(np.sum(np.triu(X0 > 0)))
assert np.max(np.abs(X - X.T)) < 1e-10
assert np.max(np.abs(X.sum(axis=1) - a)) < 1e-8
assert np.all((X > 0) == (G > 0))
other = repair(G, a, 0.5 * rng.standard_normal(N))[0]
assert np.max(np.abs(other - X)) < 1e-7

# row normalisation: reciprocity broken, except for a common factor
R = a[:, None] * matrices["row-normalised"]
linked = G > 0
row_defect = np.max(np.abs(R - R.T)[linked] / G[linked])
raw = a[:, None] * matrices["raw rays"]
strong = X0 > 1.0
raw_defect = np.max(np.abs(raw - raw.T)[strong] / X0[strong])
assert row_defect > 1e-3
common = a[:, None] * (1.3 * X0) / (1.3 * X0).sum(axis=1)[:, None]
assert np.max(np.abs(common - common.T)) < 1e-9

# safe iteration: guaranteed descent from a poor start
u = 0.5 * rng.standard_normal(N)
for _ in range(50):
    r = np.exp(u) * (G @ np.exp(u))
    promised = 0.5 * np.sum(r - a + a * np.log(a / r))
    u_new = np.log(safe_step(G, a, np.exp(u)))
    drop = potential(G, a, u) - potential(G, a, u_new)
    assert promised >= -1e-9 and drop >= promised - 1e-9
    u = u_new

# safe iteration: asymptotic factor from the lowest eigenvalue
root = np.sqrt(a)
lam_min = np.linalg.eigvalsh(X / np.outer(root, root))[0]
rate_theory = (1 - lam_min) / 2
d = np.ones(N)
history = [residual(G, a, d)]
while history[-1] > 1e-10 and len(history) < 5000:
    d = safe_step(G, a, d)
    history.append(residual(G, a, d))
safe_steps = len(history) - 1
assert history[-1] <= 1e-10
assert np.max(np.abs(G * np.outer(d, d) - X)) < 1e-6
rate_seen = (history[300] / history[200]) ** 0.01
assert abs(rate_seen - rate_theory) < 2e-3

# undamped iteration keeps oscillating
d = 2 * np.ones(N)
tail = []
for k in range(2000):
    d = a / (G @ d)
    if k >= 1998:
        tail.append(residual(G, a, d))
assert min(tail) > 0.5

# first-order response to small noise: error must fall as its square
noise = rng.standard_normal((N, N))
E = X0 * (noise + noise.T) / 2
delta = np.linalg.solve(np.diag(a) + X0, -E.sum(axis=1))
linear = E + (delta[:, None] + delta[None]) * X0
eps = E.sum(axis=1) / a
skew = X0 * (eps[None] - eps[:, None])
err_scale, err_row = [], []
for eta in (1e-3, 5e-4):
    noisy = X0 + eta * E
    err_scale.append(np.linalg.norm(repair(noisy, a)[0]
                                    - X0 - eta * linear))
    Y = a[:, None] * noisy / noisy.sum(axis=1)[:, None]
    err_row.append(np.linalg.norm(Y - Y.T - eta * skew))
order_scale = err_scale[0] / err_scale[1]
order_row = err_row[0] / err_row[1]
assert abs(order_scale - 4) < 0.1 and abs(order_row - 4) < 0.1

# ---------------- transport with the different matrices -----------------
bottom0, uptake0, defect0, _ = transport(F0, a, beta, n_bottom)
assert abs(defect0) < 1e-8
single = {}
for name, F in matrices.items():
    bottom, uptake, defect, J = transport(F, a, beta, n_bottom)
    column = a @ F
    if name != "pooled":
        assert abs(defect - (column - a) @ J) < 1e-8
    idle = transport(F, a, 0.0, n_bottom)[0]
    single[name] = (bottom, 100 * defect / uptake0, idle)
assert abs(single["scaled"][1]) < 1e-6
assert abs(single["row-normalised"][1]) > 1e-3
for name in ("raw rays", "row-normalised", "scaled"):
    assert abs(single[name][2] - 1) < 1e-8
assert abs(single["pooled"][2] - 1) > 1e-4

samples = 200
stats = {name: [] for name in matrices}
probability = F0 / F0.sum(axis=1)[:, None]
for _ in range(samples):
    draw = np.array([rng.multinomial(rays[i], probability[i])
                     for i in range(N)])
    for name, F in treatments(draw)[4].items():
        bottom, _, defect, _ = transport(F, a, beta, n_bottom)
        stats[name].append((100 * (bottom / bottom0 - 1),
                            100 * defect / uptake0,
                            100 * np.linalg.norm(a[:, None] * F - X0)
                            / np.linalg.norm(X0)))
stats = {name: np.array(v) for name, v in stats.items()}
assert np.max(np.abs(stats["scaled"][:, 1])) < 1e-6

# ---------------- sizes of neglected effects ----------------------------
temperature = 473.0
torr = const.torr
p_total, p_precursor = 1.0, 0.01
molar_mass, diameter_nm = 160.0, 0.6
sites_nm2, growth_nm, cycles = 1.5, 0.05, 100
kT = const.k * temperature
mass = molar_mass * const.atomic_mass
free_path = kT / (np.sqrt(2) * np.pi * (diameter_nm * 1e-9) ** 2
                  * p_total * torr)
arrival = p_precursor * torr / np.sqrt(2 * np.pi * mass * kT) * 1e-18
speed = np.sqrt(8 * kT / (np.pi * mass))
transit = (depth * 1e-9) ** 2 / (width * 1e-9 * speed)
fill_time = -np.log(0.9) * sites_nm2 / (beta * arrival)


def exact_bottom(w, n, m, stick):
    p, q = trench(w, depth, n, m)
    area = np.linalg.norm(q - p, axis=1)
    return transport(crossed_strings(p, q) / area[:, None],
                     area, stick, m)[0]


narrow_width = width - 2 * growth_nm * cycles
narrow = exact_bottom(narrow_width, n_wall, n_bottom, beta)
half = exact_bottom(width, n_wall, n_bottom, beta / 2)
fine = exact_bottom(width, 100, 10, beta)

# ---------------- printed numbers ---------------------------------------
print("Triangle areas (arb. units):", tri_a)
print("Triangle noisy G12 G13 G23:", tri_G[0, 1], tri_G[0, 2], tri_G[1, 2])
print("Triangle noisy row sums:", np.round(tri_G.sum(axis=1), 4))
print("Triangle scaling d:", np.round(tri_d, 5))
print("Triangle repaired X12 X13 X23:", np.round(tri_found, 6))
print(f"Triangle row-normalised a1F12, a2F21: {tri_row[0, 1]:.4f}, "
      f"{tri_row[1, 0]:.4f}")
print(f"Areas 1,1,2: link X12 after {edge_steps} steps: {edge_link:.3e}")
print(f"Areas 1,1,3: lasting relative residual: {bad_residual:.4f}")
print(f"KL minimiser minus scaling, 4 facets: {kl_gap:.1e}")
print(f"Trench width, depth: {width:.0f}, {depth:.0f} nm")
print(f"Facets: {N}; wall facet length {a[1]:.0f} nm")
print(f"Rays per nm: {ray_density:.0f}; total rays: {rays.sum()}")
print(f"Ray-count mean squared deviation/variance: {chi2:.3f}")
print(f"True links: {links}; links without counts: {missing}")
print(f"Existence margin from linear programme: {margin:.4f} nm")
print(f"Raw rays: max reciprocity defect, links > 1 nm: "
      f"{100 * raw_defect:.1f} %")
print(f"Pooled: max closure defect: "
      f"{100 * np.max(np.abs(G.sum(axis=1) / a - 1)):.2f} %")
print(f"Row-normalised: max reciprocity defect: {100 * row_defect:.2f} %")
print(f"Scaled: max closure defect: "
      f"{np.max(np.abs(X.sum(axis=1) / a - 1)):.1e}")
print(f"Scaling factors d, min and max: {d_star.min():.4f}, "
      f"{d_star.max():.4f}")
print(f"Newton steps: {newton_steps}; safe steps to 1e-10: {safe_steps}")
print(f"Lowest eigenvalue of repaired F: {lam_min:.4f}")
print(f"Safe-step factor, theory and seen: {rate_theory:.5f}, "
      f"{rate_seen:.5f}")
print(f"Undamped iteration, last residuals: {tail[0]:.3f}, {tail[1]:.3f}")
print(f"Error ratio on halving noise, scaled and row: "
      f"{order_scale:.3f}, {order_row:.3f}")
print(f"Sticking probability: {beta}")
print(f"Exact matrix: bottom flux/opening flux: {bottom0:.4f}")
print(f"Exact matrix: uptake/entering molecules: {uptake0 / a[0]:.4f}")
print("One run: bottom flux; balance defect (% of uptake); "
      "flux at beta=0")
for name, v in single.items():
    print(f"  {name}: {v[0]:.4f}; {v[1] + 0.0:.3g}; {v[2]:.4f}")
print(f"{samples} runs: bottom-flux bias, rms error (%); "
      "rms balance defect (%); rms matrix error (%)")
for name, v in stats.items():
    rms = np.sqrt(np.mean(v ** 2, axis=0))
    print(f"  {name}: {v[:, 0].mean():.3f}, {rms[0]:.3f}; "
          f"{rms[1]:.3g}; {rms[2]:.3f}")
print(f"Temperature {temperature:.0f} K; total pressure {p_total} Torr; "
      f"precursor {p_precursor} Torr")
print(f"Molar mass {molar_mass:.0f} g/mol; diameter {diameter_nm} nm; "
      f"sites {sites_nm2} per nm2")
print(f"Mean free path if all gas were precursor: {free_path * 1e6:.1f} um; over width: "
      f"{free_path * 1e9 / width:.0f}")
print(f"Arrival rate at opening: {arrival:.3e} per nm2 per s")
print(f"Transit time scale: {transit * 1e9:.1f} ns")
print(f"Time to fill 10 % of sites at opening flux: "
      f"{fill_time * 1e3:.2f} ms")
print(f"Bottom flux with half the sites filled: {half:.4f}")
print(f"Growth {growth_nm} nm/cycle, {cycles} cycles: width "
      f"{narrow_width:.0f} nm, bottom flux {narrow:.4f}")
print(f"Bottom flux with 10 nm facets: {fine:.4f}")
print("success")
```

It prints:

```
Triangle areas (arb. units): [3. 4. 5.]
Triangle noisy G12 G13 G23: 1.1 1.9 3.2
Triangle noisy row sums: [3.  4.3 5.1]
Triangle scaling d: [1.01031 0.89981 1.04189]
Triangle repaired X12 X13 X23: [1. 2. 3.]
Triangle row-normalised a1F12, a2F21: 1.1000, 1.0233
Areas 1,1,2: link X12 after 10000 steps: 2.000e-04
Areas 1,1,3: lasting relative residual: 0.2247
KL minimiser minus scaling, 4 facets: 1.1e-10
Trench width, depth: 100, 1000 nm
Facets: 43; wall facet length 50 nm
Rays per nm: 20; total rays: 44000
Ray-count mean squared deviation/variance: 0.999
True links: 522; links without counts: 30
Existence margin from linear programme: 1.2500 nm
Raw rays: max reciprocity defect, links > 1 nm: 81.8 %
Pooled: max closure defect: 3.80 %
Row-normalised: max reciprocity defect: 6.12 %
Scaled: max closure defect: 5.7e-14
Scaling factors d, min and max: 0.9398, 1.0617
Newton steps: 3; safe steps to 1e-10: 523
Lowest eigenvalue of repaired F: -0.9363
Safe-step factor, theory and seen: 0.96816, 0.96816
Undamped iteration, last residuals: 0.750, 3.000
Error ratio on halving noise, scaled and row: 4.000, 4.000
Sticking probability: 0.01
Exact matrix: bottom flux/opening flux: 0.6877
Exact matrix: uptake/entering molecules: 0.1551
One run: bottom flux; balance defect (% of uptake); flux at beta=0
  raw rays: 0.6811; 2.04; 1.0000
  pooled: 0.6956; 3.89; 1.0232
  row-normalised: 0.6793; -0.223; 1.0000
  scaled: 0.6793; 9.64e-11; 1.0000
200 runs: bottom-flux bias, rms error (%); rms balance defect (%); rms matrix error (%)
  raw rays: 0.029, 1.044; 3.16; 7.388
  pooled: 0.818, 2.239; 2.81; 5.224
  row-normalised: 0.009, 0.619; 0.978; 5.048
  scaled: 0.036, 0.577; 1.17e-10; 4.809
Temperature 473 K; total pressure 1.0 Torr; precursor 0.01 Torr
Molar mass 160 g/mol; diameter 0.6 nm; sites 1.5 per nm2
Mean free path if all gas were precursor: 30.6 um; over width: 306
Arrival rate at opening: 1.277e+04 per nm2 per s
Transit time scale: 40.0 ns
Time to fill 10 % of sites at opening flux: 1.24 ms
Bottom flux with half the sites filled: 0.8169
Growth 0.05 nm/cycle, 100 cycles: width 90 nm, bottom flux 0.6505
Bottom flux with 10 nm facets: 0.6853
success
```
